# The G0W0 Galitskii-Migdal Interaction Term and the RPA Coupling Integrand: a program that tests the result

```python
"""
Result under test (closed shell, gap, real orbitals, Rydberg units):
  GM = (1/2) Tr(Sigma_c G0), with the G0W0 correlation self-energy, equals
  U_c(1) = -(1/2pi) int_0^inf dw Tr[v (chi - chi0)], the RPA coupling-constant
  integrand at full coupling. The RPA energy is E_c = int_0^1 U_c(lam) dlam,
  and T_c = E_c - U_c(1) is the first-order Dyson change of <h0>; it is purely
  kinetic once a static local potential restores the density.
Symbols: e = orbital energies from mid-gap, delta = occupied-virtual gaps,
  K = (ia|jb), x = eigenvalues of -chi0 v, omega_s = RPA (plasmon) energies,
  w[p,r,s] = coupling of orbital pair pr to plasmon s, lam = coupling strength.
"""
import numpy as np
from scipy import constants
from pyscf import gto, dft, scf, ao2mo

RY_PER_HARTREE = 2.0
EV_PER_RY = constants.value("Rydberg constant times hc in eV")

# Gauss-Legendre nodes mapped to the half axis 0 < frequency < infinity
N_FREQ, SCALE = 160, 2.0
node, node_weight = np.polynomial.legendre.leggauss(N_FREQ)
freq = SCALE * (1 + node) / (1 - node)
weight = node_weight * 2 * SCALE / (1 - node) ** 2


class System:
    """Orbital energies, pair integrals and plasmons of one system."""

    def __init__(self, energies, nocc, eri):
        n = len(energies)
        self.nocc = nocc
        self.e = energies - 0.5 * (energies[nocc - 1] + energies[nocc])
        self.delta = (self.e[None, nocc:] - self.e[:nocc, None]).ravel()
        nov = len(self.delta)
        self.pair = eri[:, :, :nocc, nocc:].reshape(n, n, nov)
        self.K = eri[:nocc, nocc:, :nocc, nocc:].reshape(nov, nov)
        self.omega, z = self.plasmons(1.0)
        amplitude = np.sqrt(2 * self.delta)[:, None] * z / np.sqrt(self.omega)
        self.w = self.pair @ amplitude

    def plasmons(self, lam):
        root = np.sqrt(self.delta)
        matrix = np.diag(self.delta ** 2) + 4 * lam * root[:, None] * self.K * root
        squared, z = np.linalg.eigh(matrix)
        return np.sqrt(squared), z

    def plasmon_energy(self, lam):
        omega, _ = self.plasmons(lam)
        return 0.5 * (omega.sum() - self.delta.sum() - 2 * lam * np.trace(self.K))

    def polarization(self, frequency):
        """Symmetrised matrix with the nonzero eigenvalues of -chi0 v."""
        root = np.sqrt(4 * self.delta / (self.delta ** 2 + frequency ** 2))
        return root[:, None] * self.K * root, root

    def self_energy(self, frequency):
        """Sigma_c(i frequency) from the plasmon poles."""
        n = len(self.e)
        side = np.where(np.arange(n) < self.nocc, -1.0, 1.0)
        pole = self.e[:, None] + side[:, None] * self.omega[None, :]
        flat = self.w.reshape(n, -1)
        return (flat / (1j * frequency - pole).ravel()) @ flat.T

    def density_change(self, perturbation):
        """Spin-summed first-order density matrix, from G0 perturbation G0."""
        total = np.zeros((len(self.e), len(self.e)))
        for f, wt, operator in zip(freq, weight, perturbation):
            g = 1 / (1j * f - self.e)
            total += (2 / np.pi) * wt * (g[:, None] * operator * g).real
        return total


def rpa_from_chi0(system):
    """Eigenvalues x on the frequency grid; returns E_c, T_c and U_c(lam)."""
    x = np.array([np.linalg.eigvalsh(system.polarization(f)[0]) for f in freq])
    x = np.maximum(x, 0.0)

    def integrate(values):
        return weight @ values.sum(axis=1) / (2 * np.pi)

    def integrand(lam):
        return integrate(x / (1 + lam * x) - x)

    e_c = integrate(np.log1p(x) - x)
    t_c = integrate(np.log1p(x) - x / (1 + x))
    second_order = -0.5 * integrate(x ** 2)
    return e_c, t_c, second_order, integrand


# ---------------- water molecule, PBE orbitals ----------------
bond, angle = 1.8, 105.0
half = np.radians(angle / 2)
y, z = bond * np.sin(half), bond * np.cos(half)
mol = gto.M(atom=[["O", (0, 0, 0)], ["H", (0, y, z)], ["H", (0, -y, z)]],
            unit="Bohr", basis="cc-pvdz", verbose=0)
mf = dft.RKS(mol)
mf.xc = "pbe,pbe"
mf.conv_tol = 1e-10
mf.kernel()
assert mf.converged
n_orb, n_occ = mf.mo_coeff.shape[1], mol.nelectron // 2
eri = ao2mo.restore(1, ao2mo.kernel(mol, mf.mo_coeff), n_orb)
water = System(RY_PER_HARTREE * mf.mo_energy, n_occ, RY_PER_HARTREE * eri)
density = np.asarray(mf.make_rdm1())
e_exx = RY_PER_HARTREE * scf.RHF(mol).energy_tot(dm=density)

# bubble: frequency convolution of two Green functions against its closed form
shift = 0.7
two_sided = np.concatenate([-freq, freq])
g_shifted = 1 / (1j * (two_sided[:, None] + shift) - water.e)
g_plain = 1 / (1j * two_sided[:, None] - water.e)
both = np.concatenate([weight, weight])
bubble = (g_shifted * both[:, None]).T @ g_plain / (2 * np.pi)
bubble = bubble + bubble.T
closed = -2 * water.delta / (water.delta ** 2 + shift ** 2)
assert np.allclose(bubble[:n_occ, n_occ:].ravel(), closed, atol=1e-7)
assert np.max(np.abs(bubble[:n_occ, :n_occ])) < 1e-7
assert np.max(np.abs(bubble[n_occ:, n_occ:])) < 1e-7

# self-energy: convolution of G0 with W_c (dielectric matrix) against the poles
homo, test_freq = n_occ - 1, 0.5
sigma_convolution = 0j
for f, wt in zip(freq, weight):
    matrix, root = water.polarization(f)
    b = water.pair[homo] * root
    solved = np.linalg.solve(np.eye(len(root)) + matrix, b.T)
    w_c = -np.einsum("rk,kr->r", b, solved)
    arg = 1j * test_freq - water.e
    sigma_convolution -= wt * np.sum(w_c * 2 * arg / (arg ** 2 + f ** 2)) / (2 * np.pi)
sigma_poles = water.self_energy(test_freq)[homo, homo]
assert abs(sigma_convolution - sigma_poles) < 1e-7

# Galitskii-Migdal interaction term from Sigma_c and G0
sigma = [water.self_energy(f) for f in freq]
gm = sum(wt * np.sum(np.diag(s) / (1j * f - water.e)).real
         for f, wt, s in zip(freq, weight, sigma)) / np.pi
e_c, t_c, e_second, u_c = rpa_from_chi0(water)
assert abs(gm - u_c(1.0)) < 1e-7

# the same number as the coupling derivative of the plasmon energy
step = 1e-3
slope = (water.plasmon_energy(1 + step) - water.plasmon_energy(1 - step)) / (2 * step)
assert abs(gm - slope) < 1e-6          # finite-difference error of order step**2

# correlation energy: logarithm, plasmon sum, coupling integral
lam_node, lam_weight = np.polynomial.legendre.leggauss(12)
e_coupling = sum(0.5 * wt * u_c(0.5 * (1 + t)) for t, wt in zip(lam_node, lam_weight))
assert abs(e_c - water.plasmon_energy(1.0)) < 1e-7
assert abs(e_c - e_coupling) < 1e-7

# weak coupling: the energy starts as lam**2, so lam * U_c(lam) is twice it
weak = 1e-3
assert abs(water.plasmon_energy(weak) / weak ** 2 / e_second - 1) < 1e-2
assert abs(weak * u_c(weak) / water.plasmon_energy(weak) - 2) < 1e-2

# missing part: first-order Dyson change of <h0>, and pole sums
rho_change = water.density_change(sigma)
h0_change = np.sum(water.e * np.diag(rho_change))
promoted = np.trace(rho_change[n_occ:, n_occ:])
w2 = water.w[:n_occ, n_occ:].reshape(len(water.delta), -1) ** 2
pair_sum = water.delta[:, None] + water.omega[None, :]
gm_poles = -2 * np.sum(w2 / pair_sum)
t_poles = 2 * np.sum(w2 * water.delta[:, None] / pair_sum ** 2)
assert t_c > 0
assert abs(e_c - gm - h0_change) < 1e-7
assert abs(t_c - h0_change) < 1e-7
assert abs(np.trace(rho_change)) < 1e-7
assert abs(gm_poles - gm) < 1e-7 and abs(t_poles - t_c) < 1e-7

# ---------------- six-site chain: density restored completely ----------------
sites, pairs, hop, strength = 6, 3, 1.0, 2.0
kinetic = -hop * (np.eye(sites, k=1) + np.eye(sites, k=-1))
site_potential = np.array([0.0, 0.7, -0.4, 0.3, -0.8, 0.5])
level, orb = np.linalg.eigh(kinetic + np.diag(site_potential))
distance = np.abs(np.subtract.outer(np.arange(sites), np.arange(sites)))
repulsion = strength / (1 + distance)
product = np.einsum("ip,iq->ipq", orb, orb)
chain_eri = np.einsum("ipq,ij,jrs->pqrs", product, repulsion, product, optimize=True)
chain = System(level, pairs, chain_eri)
chain_e_c, chain_t_c, _, chain_u = rpa_from_chi0(chain)
change = orb @ chain.density_change([chain.self_energy(f) for f in freq]) @ orb.T
transition = product[:, :pairs, pairs:].reshape(sites, -1)
static_response = -4 * (transition / chain.delta) @ transition.T
v_c = np.linalg.lstsq(static_response, np.diag(change), rcond=1e-10)[0]
v_orbital = orb.T @ np.diag(v_c) @ orb
static_change = orb @ chain.density_change([v_orbital] * N_FREQ) @ orb.T
restored = change - static_change
kinetic_bare = np.sum(kinetic * change)
kinetic_restored = np.sum(kinetic * restored)
assert np.max(np.abs(np.diag(restored))) < 1e-7
assert abs(kinetic_restored - chain_t_c) < 1e-7
assert abs(chain_e_c - chain_u(1.0) - chain_t_c) < 1e-7

# ---------------- printed numbers ----------------
print("WATER, PBE orbitals, cc-pVDZ, all electrons")
print(f"O-H distance                        {bond:.2f} bohr")
print(f"H-O-H angle                         {angle:.1f} degrees")
print(f"orbitals, occupied orbitals         {n_orb}, {n_occ}")
print(f"occupied-virtual pairs              {len(water.delta)}")
print(f"PBE orbital gap                     {water.delta.min():.5f} Ry")
print(f"lowest RPA excitation energy        {water.omega[0]:.5f} Ry")
print(f"Sigma_c of HOMO at i*{test_freq} Ry, poles  "
      f"{sigma_poles.real:.6f} {sigma_poles.imag:+.6f}i Ry")
print(f"same, by frequency convolution      "
      f"{sigma_convolution.real:.6f} {sigma_convolution.imag:+.6f}i Ry")
for lam in (0.0, 0.25, 0.5, 0.75, 1.0):
    print(f"integrand U_c at coupling {lam:.2f}      {u_c(lam):.6f} Ry")
print(f"half Tr(Sigma_c G0)                 {gm:.6f} Ry")
print(f"half Tr(Sigma_c G0), converted      {gm * EV_PER_RY:.4f} eV")
print(f"coupling derivative of E_c at 1     {slope:.6f} Ry")
print(f"pole sum for U_c(1)                 {gm_poles:.6f} Ry")
print(f"RPA correlation energy E_c          {e_c:.6f} Ry")
print(f"RPA correlation energy, converted   {e_c * EV_PER_RY:.4f} eV")
print(f"E_c from the plasmon sum            {water.plasmon_energy(1.0):.6f} Ry")
print(f"second-order part of E_c            {e_second:.6f} Ry")
print(f"missing T_c from chi0               {t_c:.6f} Ry")
print(f"missing T_c, converted              {t_c * EV_PER_RY:.4f} eV")
print(f"Dyson change of <h0>                {h0_change:.6f} Ry")
print(f"ratio U_c(1)/E_c                    {gm / e_c:.4f}")
print(f"ratio T_c/|E_c|                     {t_c / abs(e_c):.4f}")
print(f"electrons moved to virtual levels   {promoted:.5f}")
print(f"exact-exchange energy E_EXX         {e_exx:.5f} Ry")
print(f"E_EXX + E_c (RPA total)             {e_exx + e_c:.5f} Ry")
print(f"E_EXX + half Tr(Sigma_c G0)         {e_exx + gm:.5f} Ry")
print("SIX-SITE CHAIN, six electrons")
print(f"hopping, on-site repulsion          {hop:.1f}, {strength:.1f} Ry")
print("site potentials                     "
      + ", ".join(f"{v:.1f}" for v in site_potential) + " Ry")
print(f"E_c                                 {chain_e_c:.6f} Ry")
print(f"U_c(1)                              {chain_u(1.0):.6f} Ry")
print(f"T_c                                 {chain_t_c:.6f} Ry")
print(f"largest site density change, bare   {np.max(np.abs(np.diag(change))):.6f} electrons")
print(f"kinetic change, density not fixed   {kinetic_bare:.6f} Ry")
print(f"kinetic change, density restored    {kinetic_restored:.6f} Ry")
print("all assertions hold")
```

Running it gives:

```
WATER, PBE orbitals, cc-pVDZ, all electrons
O-H distance                        1.80 bohr
H-O-H angle                         105.0 degrees
orbitals, occupied orbitals         24, 5
occupied-virtual pairs              95
PBE orbital gap                     0.52149 Ry
lowest RPA excitation energy        0.56566 Ry
Sigma_c of HOMO at i*0.5 Ry, poles  0.091092 -0.041964i Ry
same, by frequency convolution      0.091092 -0.041964i Ry
integrand U_c at coupling 0.00      0.000000 Ry
integrand U_c at coupling 0.25      -0.377019 Ry
integrand U_c at coupling 0.50      -0.654134 Ry
integrand U_c at coupling 0.75      -0.876034 Ry
integrand U_c at coupling 1.00      -1.062124 Ry
half Tr(Sigma_c G0)                 -1.062124 Ry
half Tr(Sigma_c G0), converted      -14.4509 eV
coupling derivative of E_c at 1     -1.062124 Ry
pole sum for U_c(1)                 -1.062124 Ry
RPA correlation energy E_c          -0.615449 Ry
RPA correlation energy, converted   -8.3736 eV
E_c from the plasmon sum            -0.615449 Ry
second-order part of E_c            -0.916229 Ry
missing T_c from chi0               0.446676 Ry
missing T_c, converted              6.0773 eV
Dyson change of <h0>                0.446676 Ry
ratio U_c(1)/E_c                    1.7258
ratio T_c/|E_c|                     0.7258
electrons moved to virtual levels   0.16120
exact-exchange energy E_EXX         -152.04488 Ry
E_EXX + E_c (RPA total)             -152.66033 Ry
E_EXX + half Tr(Sigma_c G0)         -153.10700 Ry
SIX-SITE CHAIN, six electrons
hopping, on-site repulsion          1.0, 2.0 Ry
site potentials                     0.0, 0.7, -0.4, 0.3, -0.8, 0.5 Ry
E_c                                 -0.135636 Ry
U_c(1)                              -0.242874 Ry
T_c                                 0.107238 Ry
largest site density change, bare   0.070147 electrons
kinetic change, density not fixed   0.000741 Ry
kinetic change, density restored    0.107238 Ry
all assertions hold
```
